# Choosing Tail Terms in the Matsubara-to-Imaginary-Time Transform: a program that tests the result

```python
"""Matsubara-to-imaginary-time transform with analytic tail subtraction.

Result under test: with K exact tail terms c_k/(i w)^k subtracted and N positive
frequencies kept, the error of G(tau) is O(N^-(K+1)) at fixed interior tau and
O(N^-K) uniformly on [0, beta]; the Gibbs overshoot is removed by c_1 alone.
Symbols: beta = inverse temperature, w = (2n+1) pi/beta, cutoff = 2 pi N/beta,
G(tau) = -<T d(tau) d^+(0)>, c_k = high-frequency coefficients, p = K+1.
Model: Anderson impurity with one bath site; energies in units of the
hybridization V, imaginary times in 1/V, chemical potential zero.
"""
import mpmath
import numpy as np
from scipy.linalg import expm
from scipy.special import sici

beta, V, U, level_d, level_b = 10.0, 1.0, 4.0, -1.0, 0.5


def annihilators(modes):
    """Jordan-Wigner matrices of the fermion annihilation operators."""
    lower, sign = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
    result = []
    for j in range(modes):
        matrix = np.eye(1)
        for i in range(modes):
            factor = sign if i < j else lower if i == j else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


d_up, b_up, d_dn, b_dn = annihilators(4)
H = U * d_up.T @ d_up @ d_dn.T @ d_dn
for d, b in ((d_up, b_up), (d_dn, b_dn)):
    H = H + level_d * d.T @ d + level_b * b.T @ b + V * (d.T @ b + b.T @ d)

energy, states = np.linalg.eigh(H)
energy = energy - energy[0]
Z = np.exp(-beta * energy).sum()
prob = np.exp(-beta * energy) / Z
rho = (states * prob) @ states.T
strength = (states.T @ d_up @ states) ** 2
poles = (energy[None, :] - energy[:, None]).ravel()
weights = (strength * (prob[:, None] + prob[None, :])).ravel()

# High-frequency coefficients from nested commutators with H
c = {}
nested = d_up.copy()
for k in range(1, 6):
    c[k] = np.trace(rho @ (nested @ d_up.T + d_up.T @ nested))
    nested = nested @ H - H @ nested


def exact_tau(tau):
    """Thermal trace for 0 <= tau <= beta (one-sided limits at the ends)."""
    tau = np.atleast_1d(tau)
    left = np.exp(-np.outer(beta - tau, energy))
    right = np.exp(-np.outer(tau, energy))
    return -((left @ strength) * right).sum(axis=1) / Z


def g_matsubara(w):
    return (weights / (1j * w[:, None] - poles)).sum(axis=1)


def kernel(k, tau):
    """Imaginary-time transform of 1/(i w)^k."""
    if k == 1:
        return -0.5 + 0.0 * tau
    if k == 2:
        return (2 * tau - beta) / 4
    return tau * (beta - tau) / 4


def remainder(w, K, coeff):
    return g_matsubara(w) - sum(coeff[k] / (1j * w) ** k for k in range(1, K + 1))


def parts(tau, N, K, coeff=c):
    """Analytic part and truncated frequency sum of the transform."""
    tau = np.atleast_1d(tau)
    w = (2 * np.arange(N) + 1) * np.pi / beta
    series = np.exp(-1j * np.outer(tau, w)) @ remainder(w, K, coeff)
    analytic = np.zeros_like(tau)
    for k in range(1, K + 1):
        analytic = analytic + coeff[k] * kernel(k, tau)
    return analytic, 2 / beta * series.real


def error(tau, N, K, coeff=c):
    analytic, series = parts(tau, N, K, coeff)
    return analytic + series - exact_tau(tau)


def cutoff(N):
    return 2 * np.pi * N / beta


def leading_error(tau, N, K):
    p = K + 1
    phase = np.cos(cutoff(N) * tau + (p + 1) * np.pi / 2)
    return -c[p] * phase / (beta * cutoff(N) ** p * np.sin(np.pi * tau / beta))


def end_contribution(p, N):
    """Error caused by the missing tail of c_p/(i w)^p at cutoff*tau = pi."""
    integral = complex(mpmath.expint(p, 1j * mpmath.pi))
    return -c[p] / np.pi * cutoff(N) ** (1 - p) * ((-1j) ** p * integral).real


def full_grid(N):
    """Points on [0, beta], dense near both ends on the scale 1/cutoff."""
    near = np.linspace(0, 10, 201) / cutoff(N)
    tau = np.concatenate([near, beta - near, np.linspace(0, beta, 2001)])
    return tau[(tau >= 0) & (tau <= beta)]


def show(values, style="{:.3e}"):
    return " ".join(style.format(v) for v in values)


# Reference functions checked from their definitions
for tau in (0.0, 0.7, 5.0, 9.6):
    trace = np.trace(expm(-(beta - tau) * H) @ d_up @ expm(-tau * H) @ d_up.T)
    assert abs(-trace / np.trace(expm(-beta * H)) - exact_tau(tau)[0]) < 1e-11
x, gauss = np.polynomial.legendre.leggauss(240)
tq, wq = beta * (x + 1) / 2, beta * gauss / 2
for n in (0, 3, 20):
    w = (2 * n + 1) * np.pi / beta
    wave = wq * np.exp(1j * w * tq)
    assert abs(wave @ exact_tau(tq) - g_matsubara(np.array([w]))[0]) < 1e-11
    for k in (1, 2, 3):
        assert abs(wave @ kernel(k, tq) - 1 / (1j * w) ** k) < 1e-10

# Tail coefficients: commutators against end-point derivatives of the trace
gap = energy[:, None] - energy[None, :]
for k in range(1, 6):
    at_zero = -(strength * gap ** (k - 1) * prob[:, None]).sum()
    at_beta = -(strength * gap ** (k - 1) * prob[None, :]).sum()
    assert abs((-1) ** k * (at_zero + at_beta) - c[k]) < 1e-9
occupation = np.trace(rho @ d_up.T @ d_up)
occupation_dn = np.trace(rho @ d_dn.T @ d_dn)
assert abs(1 + exact_tau(0.0)[0] - occupation) < 1e-12
assert abs(c[2] - (level_d + U * occupation_dn)) < 1e-11
c3_formula = level_d**2 + (2 * level_d * U + U**2) * occupation_dn + V**2
assert abs(c[3] - c3_formula) < 1e-10

# Rigorous error bounds, including small cutoffs
inside = np.linspace(0, beta, 1001)[1:-1]
for N in (1, 4, 16, 64, 256):
    w_next = (2 * N + 1) * np.pi / beta
    for K in range(4):
        moment = weights @ np.abs(poles) ** K
        bound = 2 * moment / (beta * w_next ** (K + 1) * np.sin(np.pi * inside / beta))
        assert np.all(np.abs(error(inside, N, K)) <= bound + 1e-12)
        if K > 0:
            uniform_bound = moment / (np.pi * K * cutoff(N) ** K)
            assert np.abs(error(full_grid(N), N, K)).max() <= uniform_bound + 1e-12

# Observed errors and convergence orders
window = np.linspace(beta / 4, 3 * beta / 4, 4001)
sizes = (1, 16, 32, 64, 128, 256)
interior = {N: [np.abs(error(window, N, K)).max() for K in range(4)] for N in sizes}
uniform = {N: [np.abs(error(full_grid(N), N, K)).max() for K in range(4)] for N in sizes}
interior_order = np.log2(np.array(interior[128]) / interior[256])
uniform_order = np.log2(np.array(uniform[128]) / uniform[256])
assert np.all(np.abs(interior_order - np.array([1, 2, 3, 4])) < 0.08)
assert np.all(np.abs(uniform_order - np.array([0, 1, 2, 3])) < 0.08)
assert uniform[1][3] > uniform[1][1]

# Pointwise leading error; neglected terms are smaller by about 1/cutoff
mismatch = []
for K in range(4):
    actual = error(window, 512, K)
    difference = np.abs(actual - leading_error(window, 512, K)).max()
    mismatch.append(difference / np.abs(actual).max())
assert max(mismatch) < 0.05

# End-region constants; the p=3 constant uses the sine integral
s = np.linspace(1e-6, 10, 20001)
shape3 = (np.sin(s) + s * np.cos(s) - s**2 * (np.pi / 2 - sici(s)[0])) / 2
end_constant = [0.5, 1 / np.pi, np.abs(shape3).max() / np.pi, 1 / (3 * np.pi)]
end_measured = []
for K in range(4):
    largest = np.abs(error(full_grid(512), 512, K)).max()
    end_measured.append(largest * cutoff(512) ** K / abs(c[K + 1]))
    assert abs(end_measured[K] / end_constant[K] - 1) < 0.04

# Gibbs dip at cutoff*tau = pi: it stays for K=0 and vanishes as 1/N for K=1.
# At moderate N the c_2 and c_3 contributions to the K=1 error partly cancel,
# so the error is compared with the sum of contributions; the neglected terms
# from c_6 onward are relatively larger at N=32 than at N=512.
gibbs_limit = -(sici(np.pi)[0] - np.pi / 2) / np.pi
dip = {(N, K): error(beta / (2 * N), N, K)[0] for N in (32, 256, 512) for K in (0, 1)}
assert abs(dip[512, 0] - gibbs_limit) < 0.002
dip_terms = {N: [end_contribution(p, N) for p in range(2, 6)] for N in (32, 512)}
assert dip_terms[32][0] * dip_terms[32][1] < 0
for N, tolerance in ((32, 0.05), (512, 0.01)):
    assert abs(sum(dip_terms[N]) / dip[N, 1] - 1) < tolerance
dip_order = np.log2(abs(dip[256, 1] / dip[512, 1]))
assert abs(dip_order - 1) < 0.1

# FFT on tau_j = j beta/(2N) against the direct sum
N_fft = 32
j = np.arange(2 * N_fft)
tau_fft = j * beta / (2 * N_fft)
w_all = (2 * np.arange(-N_fft, N_fft) + 1) * np.pi / beta
for K in range(4):
    phase = (-1.0) ** j * np.exp(-1j * np.pi * j / (2 * N_fft))
    fast = phase * np.fft.fft(remainder(w_all, K, c)) / beta
    assert np.abs(fast - parts(tau_fft, N_fft, K)[1]).max() < 1e-11

# On the FFT nodes the leading error vanishes for even p
node_max = {}
for N in (128, 256):
    index = np.arange(N // 2, 3 * N // 2 + 1)
    nodes = index * beta / (2 * N)
    node_max[N] = []
    for K in range(4):
        actual = error(nodes, N, K)
        node_max[N].append(np.abs(actual).max())
        if N == 256 and K in (1, 3):
            p, angle = K + 1, np.pi * nodes / beta
            bracket = np.pi * p * c[p] / (beta * np.tan(angle)) - c[p + 1]
            prefactor = -((-1.0) ** index) * (-1.0) ** (p // 2)
            predicted = prefactor * bracket / (beta * cutoff(N) ** (p + 1) * np.sin(angle))
            assert np.abs(actual - predicted).max() < 0.03 * np.abs(actual).max()
node_order = np.log2(np.array(node_max[128]) / node_max[256])
assert np.all(np.abs(node_order - np.array([1, 3, 3, 5])) < 0.1)

# Occupation from tau = 0+
end_error = {N: [error(0.0, N, K)[0] for K in range(4)] for N in (32, 128, 256)}
end_order = np.log2(np.abs(np.array(end_error[128]) / end_error[256]))
assert np.all(np.abs(end_order - np.array([0, 1, 3, 3])) < 0.05)
assert abs(end_error[32][2] - end_error[32][3]) < 1e-12

# A ten-percent error in c_2 brings the order back to two
wrong = dict(c)
wrong[2] = 1.1 * c[2]
wrong_max = [np.abs(error(window, N, 3, wrong)).max() for N in (128, 256)]
wrong_order = np.log2(wrong_max[0] / wrong_max[1])
assert abs(wrong_order - 2) < 0.1

print(f"V = {V:g} (energy unit); U = {U:g} V; beta = {beta:g} /V")
print(f"impurity level = {level_d:g} V; bath level = {level_b:g} V")
print(f"occupation per spin = {occupation:.8f}")
for k in range(1, 6):
    print(f"c{k} = {c[k]:.8f} V^{k - 1}")
print(f"lowest/highest pole with weight > 1e-6: "
      f"{poles[weights > 1e-6].min():.4f} {poles[weights > 1e-6].max():.4f} V")
tau0, N0 = 1.0, 32
print(f"Point: tau = {tau0:g} /V, N = {N0}, cutoff = {cutoff(N0):.5f} V")
print(f"exact G(tau) = {exact_tau(tau0)[0]:.10f}")
for K in range(4):
    analytic, series = parts(tau0, N0, K)
    print(f"K={K} analytic {analytic[0]:.8f} sum {series[0]:.8f} "
          f"total {analytic[0] + series[0]:.8f}")
    print(f"K={K} error {error(tau0, N0, K)[0]:.4e} "
          f"leading formula {leading_error(tau0, N0, K):.4e}")
print("Max |error|, beta/4 <= tau <= 3beta/4, K=0,1,2,3:")
for N in sizes:
    print(f"N={N}: {show(interior[N])}")
print("interior orders N=128->256:", show(interior_order, "{:.3f}"))
print("Max |error|, whole interval, K=0,1,2,3:")
for N in sizes:
    print(f"N={N}: {show(uniform[N])}")
print("uniform orders N=128->256:", show(uniform_order, "{:.3f}"))
print("end constants, theory:", show(end_constant, "{:.5f}"))
print("end constants, N=512:", show(end_measured, "{:.5f}"))
print("leading-formula relative mismatch, N=512:", show(mismatch, "{:.4f}"))
print(f"Gibbs dip limit = {gibbs_limit:.6f}")
for K in (0, 1):
    print(f"error at tau=beta/(2N), K={K}, N=32,256,512: "
          f"{show([dip[N, K] for N in (32, 256, 512)], '{:.4e}')}")
for N in (32, 512):
    print(f"its K=1 parts from c2,c3,c4,c5, N={N}: {show(dip_terms[N])}")
print(f"its K=1 order N=256->512 = {dip_order:.3f}")
print("FFT-node max errors N=256, K=0..3:", show(node_max[256]))
print("FFT-node orders N=128->256:", show(node_order, "{:.3f}"))
print("occupation errors N=32, K=0..3:", show(end_error[32], "{:.4e}"))
print("occupation orders N=128->256:", show(end_order, "{:.3f}"))
print("c2 wrong by 10%, K=3, max interior error N=128,256:", show(wrong_max))
print(f"order with wrong c2 = {wrong_order:.3f}")
print("done: every assertion held")
```

It prints:

```
V = 1 (energy unit); U = 4 V; beta = 10 /V
impurity level = -1 V; bath level = 0.5 V
occupation per spin = 0.44929515
c1 = 1.00000000 V^0
c2 = 0.79718060 V^1
c3 = 5.59436121 V^2
c4 = 15.05146778 V^3
c5 = 86.92582060 V^4
lowest/highest pole with weight > 1e-6: -2.7575 4.6083 V
Point: tau = 1 /V, N = 32, cutoff = 20.10619 V
exact G(tau) = -0.1140854869
K=0 analytic 0.00000000 sum -0.10905782 total -0.10905782
K=0 error 5.0277e-03 leading formula 4.9736e-03
K=1 analytic -0.50000000 sum 0.38526664 total -0.11473336
K=1 error -6.4787e-04 leading formula -6.0691e-04
K=2 analytic -2.09436121 sum 1.98020786 total -0.11415335
K=2 error -6.7861e-05 leading formula -6.8827e-05
K=3 analytic 10.49295151 sum -10.60700875 total -0.11405724
K=3 error 2.8246e-05 leading formula 2.8345e-05
Max |error|, beta/4 <= tau <= 3beta/4, K=0,1,2,3:
N=1: 4.894e-02 8.798e-02 1.768e-01 1.041e+00
N=16: 1.341e-02 1.137e-03 6.871e-04 1.904e-04
N=32: 6.943e-03 2.780e-04 9.412e-05 1.258e-05
N=64: 3.505e-03 6.927e-05 1.206e-05 8.020e-07
N=128: 1.757e-03 1.734e-05 1.518e-06 5.053e-08
N=256: 8.790e-04 4.344e-06 1.900e-07 3.169e-09
interior orders N=128->256: 0.999 1.997 2.998 3.995
Max |error|, whole interval, K=0,1,2,3:
N=1: 5.999e-01 1.819e-01 3.708e-01 1.349e+00
N=16: 5.238e-01 2.384e-02 6.774e-03 1.470e-03
N=32: 5.124e-01 1.243e-02 1.721e-03 1.929e-04
N=64: 5.063e-01 6.286e-03 4.284e-04 2.444e-05
N=128: 5.032e-01 3.152e-03 1.065e-04 3.064e-06
N=256: 5.016e-01 1.577e-03 2.653e-05 3.835e-07
uniform orders N=128->256: 0.005 0.999 2.005 2.998
end constants, theory: 0.50000 0.31831 0.12221 0.10610
end constants, N=512: 0.50079 0.31829 0.12242 0.10609
leading-formula relative mismatch, N=512: 0.0034 0.0238 0.0113 0.0219
Gibbs dip limit = -0.089490
error at tau=beta/(2N), K=0, N=32,256,512: -9.0134e-02 -8.9662e-02 -8.9579e-02
error at tau=beta/(2N), K=1, N=32,256,512: -6.0327e-04 -1.7143e-04 -8.8930e-05
its K=1 parts from c2,c3,c4,c5, N=32: -1.474e-03 8.080e-04 8.326e-05 -1.878e-05
its K=1 parts from c2,c3,c4,c5, N=512: -9.211e-05 3.156e-06 2.033e-08 -2.866e-10
its K=1 order N=256->512 = 0.947
FFT-node max errors N=256, K=0..3: 8.790e-04 2.070e-07 1.900e-07 1.389e-10
FFT-node orders N=128->256: 0.999 2.997 2.998 4.996
occupation errors N=32, K=0..3: 5.1243e-01 1.2429e-02 -1.9016e-04 -1.9016e-04
occupation orders N=128->256: 0.005 0.999 2.998 2.998
c2 wrong by 10%, K=3, max interior error N=128,256: 1.782e-06 4.373e-07
order with wrong c2 = 2.027
done: every assertion held
```
